# Why the silent B2u phonon of tetragonal hafnia permits overtone Raman scattering: a program that tests the result

```python
"""
Result under test: in tetragonal HfO2 (P4_2/nmc) the B2u phonon has no linear
dipole or polarizability term, but its quadratic polarizability term a2 is
allowed, so that <2|alpha|0> = a2*sigma^2/sqrt(2) and overtone Raman is allowed.
u: displacement of each oxygen (angstrom); sigma^2 = hbar/(2*M*omega), M = 4 m_O.
a1, a2: first and second u-derivatives of the cell polarizability (angstrom^3).
The polarizability comes from point-polarizable ions with Ewald dipole sums.
Material parameters are rough typical values; the model is not first-principles.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc

# Rough inputs: angstrom, angstrom^3, eV, kelvin
A_LAT, C_LAT, Z_SHIFT = 3.6, 5.2, 0.05
POL_HF, POL_O = 0.9, 1.8
E_B2U, E_A1G, E_A2U = 0.080, 0.033, 0.040
E_LASER, E_GAP, TEMP = 2.33, 5.8, 300.0
FIELD_MV_CM, BORN_O = 1.0, 2.5
MASS_O, MASS_HF = 15.999, 178.49
FINE_STEP, COARSE_STEP = 0.005, 0.03            # differentiation, angstrom
HB2 = const.hbar**2 / (const.atomic_mass * const.e * 1e-20)  # eV A^2 u
BOX = np.array([A_LAT, A_LAT, C_LAT])
CHARGE = np.array([4., 4., -2., -2., -2., -2.])


def fractions(z):
    return np.array([[.75, .25, .75], [.25, .75, .25], [.25, .25, z],
                     [.25, .25, z + .5], [.75, .75, -z], [.75, .75, .5 - z]])


def integer_grid(m):
    axes = [np.arange(-k, k + 1) for k in m]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


def lattice_sums(pos, box, charge, eta):
    """Dipole tensors and charge fields at zero macroscopic field."""
    n, vol = len(pos), np.prod(box)
    sep = pos[:, None] - pos[None]
    shifts = integer_grid(np.ceil(5.6 / (eta * box)).astype(int)) * box
    r = sep[:, :, None] + shifts
    r2 = (r**2).sum(-1)
    r2 = np.where(r2 < 1e-8, 1e8, r2)      # leaves out the ion itself
    dist = np.sqrt(r2)
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-eta**2 * r2) / r2
    comp = erfc(eta * dist)
    b = comp / (dist * r2) + gauss
    c = 3 * comp / (dist * r2**2) + gauss * (2 * eta**2 + 3 / r2)
    tensor = np.swapaxes(c[..., None] * r, 2, 3) @ r
    tensor -= b.sum(2)[..., None, None] * np.eye(3)
    pair_field = (b[..., None] * r).sum(2)
    g = integer_grid(np.ceil(11.2 * eta * box / (2 * np.pi)).astype(int))
    g = g[np.any(g != 0, axis=1)] * 2 * np.pi / box
    g2 = (g**2).sum(1)
    weight = 4 * np.pi / vol * np.exp(-g2 / (4 * eta**2)) / g2
    phase = sep.reshape(-1, 3) @ g.T
    gg = (g[:, :, None] * g[:, None]).reshape(-1, 9)
    tensor -= ((np.cos(phase) * weight) @ gg).reshape(n, n, 3, 3)
    pair_field += ((np.sin(phase) * weight) @ g).reshape(n, n, 3)
    idx = np.arange(n)
    tensor[idx, idx] += 4 * eta**3 / (3 * np.sqrt(np.pi)) * np.eye(3)
    return tensor, (pair_field * charge[None, :, None]).sum(1)


def response(pos, box=BOX, charge=CHARGE, pols=(POL_HF, POL_O),
             bond_power=0, eta=0.7):
    """Rows 0-2: polarizability of the box; row 3: its dipole (e*angstrom)."""
    n, oxygen = len(pos), charge < 0
    alpha = np.where(oxygen, pols[1], pols[0])
    if bond_power:
        images = integer_grid([2, 2, 2]) * box
        gap = pos[oxygen][:, None, None] - pos[~oxygen][None, :, None] + images
        bonds = np.sort(np.linalg.norm(gap, axis=-1).reshape(oxygen.sum(), -1))
        rest = np.mean([np.hypot(A_LAT / 2, C_LAT * (.25 + s * Z_SHIFT))
                        for s in (-1, 1)])
        alpha[oxygen] *= (bonds[:, :4].mean(1) / rest)**bond_power
    tensor, field = lattice_sums(pos, box, charge, eta)
    matrix = np.diag(np.repeat(1 / alpha, 3))
    matrix -= tensor.transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)
    inverse = np.linalg.inv(matrix)
    total = inverse.reshape(n, 3, n, 3).sum((0, 2))
    induced = (inverse @ field.ravel()).reshape(n, 3).sum(0)
    return np.vstack([total, charge @ pos + induced])


def derivatives(function, h=FINE_STEP):
    """First and second derivatives at zero; the step error falls as h^4."""
    f = [function(k * h) for k in (-2, -1, 0, 1, 2)]
    first = (f[0] - 8 * f[1] + 8 * f[3] - f[4]) / (12 * h)
    second = (-f[0] + 16 * f[1] - 30 * f[2] + 16 * f[3] - f[4]) / (12 * h**2)
    return first, second


# Symmetry: real space-group operations acting on the atoms
FRAC = fractions(Z_SHIFT)
POS = FRAC * BOX
rotations = [([[1, 0, 0], [0, 1, 0], [0, 0, 1]], [0, 0, 0]),
             ([[-1, 0, 0], [0, -1, 0], [0, 0, 1]], [.5, .5, 0]),
             ([[0, -1, 0], [1, 0, 0], [0, 0, 1]], [.5, 0, .5]),
             ([[0, 1, 0], [-1, 0, 0], [0, 0, 1]], [0, .5, .5]),
             ([[-1, 0, 0], [0, 1, 0], [0, 0, -1]], [0, .5, 0]),
             ([[1, 0, 0], [0, -1, 0], [0, 0, -1]], [.5, 0, 0]),
             ([[0, 1, 0], [1, 0, 0], [0, 0, -1]], [.5, .5, .5]),
             ([[0, -1, 0], [-1, 0, 0], [0, 0, -1]], [0, 0, .5])]
operations = [(s * np.array(w), s * np.array(t))
              for s in (1, -1) for w, t in rotations]
# Class order: E, C4, C2, C2' (along a), C2'' (diagonal)
proper_table = {"A1": [1, 1, 1, 1, 1], "A2": [1, 1, 1, -1, -1],
                "B1": [1, -1, 1, 1, -1], "B2": [1, -1, 1, -1, 1],
                "E": [2, 0, -2, 0, 0]}
class_of = [0, 2, 1, 1, 3, 3, 4, 4]
irreps = {name + p: np.array([row[k] for k in class_of]
                             + [s * row[k] for k in class_of])
          for name, row in proper_table.items() for p, s in (("g", 1), ("u", -1))}
displacement_rep = []
for w, t in operations:
    permutation = np.zeros((6, 6))
    for j, x in enumerate(FRAC):
        difference = FRAC - (w @ x + t)
        difference -= np.round(difference)
        hits = np.where(np.abs(difference).max(1) < 1e-9)[0]
        assert len(hits) == 1 and CHARGE[hits[0]] == CHARGE[j]
        permutation[hits[0], j] = 1
    displacement_rep.append(np.kron(permutation, w))
vector_chars = np.array([np.trace(w) for w, t in operations])
tensor_chars = np.array([(np.trace(w)**2 + np.trace(w @ w)) / 2
                         for w, t in operations])
all_chars = np.array([np.trace(d) for d in displacement_rep])


def decompose(chars):
    counts = {k: int(round(np.mean(v * chars))) for k, v in irreps.items()}
    assert np.allclose(sum(counts[k] * irreps[k] for k in irreps), chars)
    return {k: v for k, v in counts.items() if v}


def text(counts):
    return " + ".join(f"{v}{k}" for k, v in counts.items())


optical = decompose(all_chars - vector_chars)
vector_content, tensor_content = decompose(vector_chars), decompose(tensor_chars)
assert optical == {"A1g": 1, "B1g": 2, "Eg": 3, "A2u": 1, "B2u": 1, "Eu": 2}
assert "B2u" not in vector_content and "B2u" not in tensor_content
overtone_content = decompose(irreps["B2u"]**2)
assert overtone_content == {"A1g": 1} and "A1g" in tensor_content
assert "A1g" not in vector_content


def projector(name):
    chars = irreps[name]
    return chars[0] / 16 * sum(x * d for x, d in zip(chars, displacement_rep))


def single_pattern(name):
    p = projector(name)
    assert abs(np.trace(p) - 1) < 1e-10
    v = p[:, np.argmax(np.linalg.norm(p, axis=0))].reshape(6, 3)
    v = v / v[2, 2]
    assert np.allclose(v[:2], 0) and np.allclose(v[:, :2], 0)
    assert np.allclose(np.abs(v[2:, 2]), 1)
    return v


B2U, A1G = single_pattern("B2u"), single_pattern("A1g")
A2U = np.zeros((6, 3))
A2U[2:, 2] = 1
assert np.allclose(projector("A2u") @ A2U.ravel(), A2U.ravel())

# Electrostatics: splitting parameter, cubic limit, rigid translation
base = response(POS)
assert np.allclose(base, response(POS, eta=0.9), atol=1e-8)
cubic_box = np.array([A_LAT, A_LAT, np.sqrt(2) * A_LAT])
cubic = response(fractions(0.0) * cubic_box, cubic_box)[:3]
eps_cubic = np.eye(3) + 4 * np.pi * cubic / np.prod(cubic_box)
load = 4 * np.pi / 3 * (2 * POL_HF + 4 * POL_O) / np.prod(cubic_box)
assert np.allclose(eps_cubic, np.eye(3) * (1 + 2 * load) / (1 - load), atol=1e-7)
rigid, _ = derivatives(lambda u: response(POS + u))
assert np.abs(rigid).max() < 1e-6
epsilon = 1 + 4 * np.pi * np.diag(base[:3]) / np.prod(BOX)
assert np.all(epsilon > 1)

# Selection rules from the microscopic response
b_first, b_second = derivatives(lambda u: response(POS + u * B2U))
a_first, _ = derivatives(lambda u: response(POS + u * A1G))
polar_first, _ = derivatives(lambda u: response(POS + u * A2U))
a1, a2 = a_first[:3], b_second[:3]
assert np.abs(b_first).max() < 1e-6             # no one-phonon Raman or IR
assert np.abs(b_second[3]).max() < 1e-6         # no overtone IR
assert np.abs(a2).max() > 1e-2 and np.abs(a1).max() > 1e-2
assert np.allclose(a2, np.diag([a2[0, 0], a2[0, 0], a2[2, 2]]), atol=1e-6)
assert abs(polar_first[3, 2]) > 0.1 and np.abs(polar_first[:3]).max() < 1e-6

# Quantum matrix elements: grid wavefunctions and the complete alpha(u)
cell_mass = 4 * MASS_O
sigma_b = np.sqrt(HB2 / (2 * cell_mass * E_B2U))
sigma_a = np.sqrt(HB2 / (2 * cell_mass * E_A1G))
grid = np.linspace(-7 * sigma_b, 7 * sigma_b, 161)
hop = HB2 / (2 * cell_mass * (grid[1] - grid[0])**2)
spring = cell_mass * E_B2U**2 / HB2
levels, states = eigh_tridiagonal(2 * hop + spring * grid**2 / 2,
                                  -hop * np.ones(160), select="i",
                                  select_range=(0, 2))
curve = np.array([response(POS + u * B2U)[:3] for u in grid])
one_quantum = np.einsum("u,uab->ab", states[:, 1] * states[:, 0], curve)
two_quanta = np.einsum("u,uab->ab", states[:, 2] * states[:, 0], curve)
two_quanta *= np.sign(np.sum(states[:, 2] * states[:, 0] * grid**2))
formula = a2 * sigma_b**2 / np.sqrt(2)
deviation = np.linalg.norm(two_quanta - formula) / np.linalg.norm(formula)
assert np.abs(one_quantum).max() < 1e-8
assert deviation < 0.03   # higher powers of u are absent from the formula
assert abs((levels[2] - levels[0]) / (2 * E_B2U) - 1) < 0.003

# Thermal factor by explicit sum over oscillator levels
kT = const.k * TEMP / const.e
n_b, n_a = (1 / np.expm1(e / kT) for e in (E_B2U, E_A1G))
ladder = np.diag(np.sqrt(np.arange(1, 80)), 1)
square = (ladder + ladder.T) @ (ladder + ladder.T)
prob = np.exp(-np.arange(70) * E_B2U / kT)
prob /= prob.sum()
thermal = sum(p * square[n + 2, n]**2 for n, p in enumerate(prob))
assert abs(thermal / (2 * (n_b + 1)**2) - 1) < 1e-10


def grain_average(m):
    """Parallel-polarized intensity averaged over grain orientation."""
    return (np.trace(m)**2 + 2 * np.trace(m @ m)) / 15


nodes, weights = np.polynomial.legendre.leggauss(6)
direct = 0
for x, wt in zip(nodes, weights):
    for phi in np.arange(12) * np.pi / 6:
        e = np.array([np.sqrt(1 - x*x) * np.cos(phi),
                      np.sqrt(1 - x*x) * np.sin(phi), x])
        direct += wt / 24 * (e @ a2 @ e)**2
assert np.isclose(direct, grain_average(a2), rtol=1e-10)


def strength_ratio(first, second):
    return (grain_average(second) * sigma_b**4 / 2
            / (grain_average(first) * sigma_a**2))


ratio = strength_ratio(a1, a2)
ratio_warm = ratio * (n_b + 1)**2 / (n_a + 1)


def ratio_for(**options):
    f, _ = derivatives(lambda u: response(POS + u * A1G, **options))
    s, s2 = derivatives(lambda u: response(POS + u * B2U, **options))
    assert np.abs(s).max() < 1e-6
    return strength_ratio(f[:3], s2[:3])


ratio_bond = ratio_for(bond_power=3)
ratio_split = ratio_for(pols=(0.5, 2.0))


# Zone-boundary displacement waves with the same oxygen pattern
def supercell(reps):
    cells = np.array(list(np.ndindex(*reps)))
    pos = (cells[:, None] * BOX + POS).reshape(-1, 3)
    signs = (-1.0)**cells.sum(1)
    return pos, BOX * np.array(reps), np.tile(CHARGE, len(cells)), signs


def wave_curvature(reps, h=FINE_STEP):
    pos, box, charge, signs = supercell(reps)
    move = (signs[:, None, None] * B2U).reshape(-1, 3)
    f, s = derivatives(lambda u: response(pos + u * move, box, charge), h)
    assert np.abs(f[:3]).max() < 1e-5
    return s[:3] / len(signs)


waves = {"X": wave_curvature((2, 1, 1)), "M": wave_curvature((2, 2, 1)),
         "Z": wave_curvature((1, 1, 2))}


# One displaced cell must have the mean of the two wave curvatures
def lone_and_mean(h):
    pos, box, charge, _ = supercell((2, 1, 1))
    lone = np.vstack([B2U, np.zeros((6, 3))])
    f, s = derivatives(lambda u: response(pos + u * lone, box, charge), h)
    assert np.abs(f[:3]).max() < 1e-5
    uniform = derivatives(lambda u: response(POS + u * B2U), h)[1][:3]
    return s[:3], (uniform + wave_curvature((2, 1, 1), h)) / 2


lone_coarse, mean_coarse = lone_and_mean(COARSE_STEP)
lone_fine, mean_fine = lone_and_mean(FINE_STEP)
mismatch_coarse = np.abs(lone_coarse - mean_coarse).max()
mismatch_fine = np.abs(lone_fine - mean_fine).max()
assert np.allclose(lone_fine, mean_fine, atol=1e-5)

# Static field along c: polar displacement turns on one-phonon scattering
field = FIELD_MV_CM * 1e8 * 1e-10               # V/angstrom
reduced = 4 * MASS_O * 2 * MASS_HF / (4 * MASS_O + 2 * MASS_HF)
polar_shift = 4 * BORN_O * field / (reduced * E_A2U**2 / HB2)
step = 0.02
plus, minus = (derivatives(lambda u, s=s: response(
    POS + u * B2U + s * step * A2U))[0][:3] for s in (1, -1))
mixed = (plus - minus) / (2 * step)
assert np.abs(mixed).max() > 1e-3
assert np.allclose(mixed, np.diag([mixed[0, 0], -mixed[0, 0], 0]), atol=1e-5)
bias_ratio = (grain_average(mixed * polar_shift) * sigma_b**2
              / (grain_average(a1) * sigma_a**2))

hbar_c = const.hbar * const.c / const.e * 1e10
photon_phase = 2 * np.sqrt(epsilon[0]) * E_LASER / hbar_c * A_LAT
resonance = (1 - (E_LASER / E_GAP)**2)**-3
frequency_factor = ((E_LASER - 2 * E_B2U) / (E_LASER - E_A1G))**4
to_wavenumber = const.e / (const.h * const.c * 100)


def diag_text(m):
    return ", ".join(f"{x:.3f}" for x in np.diag(m))


print(f"Rough cell a, c: {A_LAT}, {C_LAT} angstrom; oxygen z: {Z_SHIFT}")
print(f"Rough polarizabilities Hf, O: {POL_HF}, {POL_O} angstrom^3")
print(f"Rough B2u, A1g, A2u energies: {E_B2U}, {E_A1G}, {E_A2U} eV")
print(f"Laser, rough gap: {E_LASER}, {E_GAP} eV; temperature: {TEMP:.0f} K")
print("Optical modes:", text(optical))
print("Vector content:", text(vector_content))
print("Symmetric-tensor content:", text(tensor_content))
print("B2u squared:", text(overtone_content))
print("B2u oxygen z pattern:", np.rint(B2U[2:, 2]).astype(int))
print("A1g oxygen z pattern:", np.rint(A1G[2:, 2]).astype(int))
print(f"Electronic permittivity xx, zz: {epsilon[0]:.3f}, {epsilon[2]:.3f}")
print(f"B2u largest |d alpha/du|: {np.abs(b_first[:3]).max():.1e} angstrom^2")
print(f"B2u largest |d dipole/du|: {np.abs(b_first[3]).max():.1e} e")
print(f"B2u largest |d2 dipole/du2|: {np.abs(b_second[3]).max():.1e} e/angstrom")
print(f"A2u model |d dipole_z/du|: {abs(polar_first[3, 2]):.2f} e per cell")
print(f"A1g a1 (xx,yy,zz): {diag_text(a1)} angstrom^2")
print(f"B2u a2 (xx,yy,zz): {diag_text(a2)} angstrom")
print(f"Zero-point sigma B2u, A1g: {sigma_b:.5f}, {sigma_a:.5f} angstrom")
print(f"Largest |<1|alpha|0>|: {np.abs(one_quantum).max():.1e} angstrom^3")
print("<2|alpha|0> on grid (xx,zz):",
      f"{two_quanta[0, 0]:.4e}, {two_quanta[2, 2]:.4e} angstrom^3")
print("<2|alpha|0> by formula (xx,zz):",
      f"{formula[0, 0]:.4e}, {formula[2, 2]:.4e} angstrom^3")
print(f"Relative difference, grid and formula: {deviation:.2e}")
print(f"Harmonic overtone shift: {2 * E_B2U:.3f} eV",
      f"= {2 * E_B2U * to_wavenumber:.0f} cm^-1")
print(f"B2u, A1g occupation at {TEMP:.0f} K: {n_b:.4f}, {n_a:.4f}")
print(f"Overtone thermal factor: {(n_b + 1)**2:.4f}")
print(f"Overtone/A1g intensity at 0 K: {ratio:.2e}")
print(f"Overtone/A1g intensity at {TEMP:.0f} K: {ratio_warm:.2e}")
print(f"0 K ratio, O polarizability as bond length cubed: {ratio_bond:.2e}")
print(f"0 K ratio, Hf/O polarizabilities 0.5/2.0 angstrom^3: {ratio_split:.2e}")
for label, value in waves.items():
    print(f"a2 at zone-boundary {label} (xx,yy,zz): {diag_text(value)} angstrom")
print(f"One-cell curvature mismatch, step {COARSE_STEP} angstrom:",
      f"{mismatch_coarse:.1e} angstrom")
print(f"One-cell curvature mismatch, step {FINE_STEP} angstrom:",
      f"{mismatch_fine:.1e} angstrom")
print(f"Photon wavevector times a: {photon_phase:.4f};",
      f"squared: {photon_phase**2:.1e}")
print(f"Near-resonance amplitude factor, single-gap estimate: {resonance:.2f}")
print(f"Scattered-frequency factor, overtone/A1g: {frequency_factor:.3f}")
print(f"Bias field: {FIELD_MV_CM} MV/cm; rough O charge size: {BORN_O} e")
print(f"Bias-induced polar shift: {polar_shift:.5f} angstrom")
print(f"Mixed B2u-A2u derivative (xx,yy,zz): {diag_text(mixed)} angstrom")
print(f"Bias-induced one-phonon B2u/A1g intensity at 0 K: {bias_ratio:.2e}")
print("success")
```

Running it gives:

```
Rough cell a, c: 3.6, 5.2 angstrom; oxygen z: 0.05
Rough polarizabilities Hf, O: 0.9, 1.8 angstrom^3
Rough B2u, A1g, A2u energies: 0.08, 0.033, 0.04 eV
Laser, rough gap: 2.33, 5.8 eV; temperature: 300 K
Optical modes: 1A1g + 1A2u + 2B1g + 1B2u + 3Eg + 2Eu
Vector content: 1A2u + 1Eu
Symmetric-tensor content: 2A1g + 1B1g + 1B2g + 1Eg
B2u squared: 1A1g
B2u oxygen z pattern: [ 1 -1  1 -1]
A1g oxygen z pattern: [ 1  1 -1 -1]
Electronic permittivity xx, zz: 5.007, 4.758
B2u largest |d alpha/du|: 1.5e-12 angstrom^2
B2u largest |d dipole/du|: 6.5e-13 e
B2u largest |d2 dipole/du2|: 2.3e-10 e/angstrom
A2u model |d dipole_z/du|: 16.02 e per cell
A1g a1 (xx,yy,zz): 7.564, 7.564, 0.981 angstrom^2
B2u a2 (xx,yy,zz): 66.349, 66.349, 70.439 angstrom
Zero-point sigma B2u, A1g: 0.02021, 0.03146 angstrom
Largest |<1|alpha|0>|: 2.5e-13 angstrom^3
<2|alpha|0> on grid (xx,zz): 1.9206e-02, 2.0587e-02 angstrom^3
<2|alpha|0> by formula (xx,zz): 1.9153e-02, 2.0334e-02 angstrom^3
Relative difference, grid and formula: 7.81e-03
Harmonic overtone shift: 0.160 eV = 1290 cm^-1
B2u, A1g occupation at 300 K: 0.0474, 0.3870
Overtone thermal factor: 1.0971
Overtone/A1g intensity at 0 K: 1.18e-02
Overtone/A1g intensity at 300 K: 9.35e-03
0 K ratio, O polarizability as bond length cubed: 6.99e-03
0 K ratio, Hf/O polarizabilities 0.5/2.0 angstrom^3: 1.25e-02
a2 at zone-boundary X (xx,yy,zz): -31.303, 65.041, 99.020 angstrom
a2 at zone-boundary M (xx,yy,zz): -14.983, -14.983, 93.554 angstrom
a2 at zone-boundary Z (xx,yy,zz): 62.912, 62.912, 20.932 angstrom
One-cell curvature mismatch, step 0.03 angstrom: 3.8e-04 angstrom
One-cell curvature mismatch, step 0.005 angstrom: 2.9e-07 angstrom
Photon wavevector times a: 0.0190; squared: 3.6e-04
Near-resonance amplitude factor, single-gap estimate: 1.70
Scattered-frequency factor, overtone/A1g: 0.797
Bias field: 1.0 MV/cm; rough O charge size: 2.5 e
Bias-induced polar shift: 0.00481 angstrom
Mixed B2u-A2u derivative (xx,yy,zz): -49.554, 49.554, 0.000 angstrom
Bias-induced one-phonon B2u/A1g intensity at 0 K: 1.92e-04
success
```
